# Why Overlapping Collisions Limit the Binary-Collision Approximation at Low Ion Energy: verification in Python

```python
"""
Result under test: for a projectile passing two free atoms, the leading error
of an ideal sequential binary-collision approximation (BCA) is
    direction(exact) - direction(BCA) = G / (4 E^2),
where E is the initial energy and G is a double integral over the part of the
straight path where atom 1 acts later than atom 2. G is bilinear in the forces.
Potential: A exp(-r/rho). Lengths: angstrom; energies: eV; projectile mass: 1
inside the dynamics. mass_ratio is target mass / projectile mass.
The ideal BCA joins exact two-body collisions by their outgoing asymptotes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import k0

A = 1000.0
RHO = 0.3
HALF_GAP = 1.2
HEIGHT = 0.9
LAG_LENGTH = 0.5
FAR = 9.0
THRESHOLD = 0.1
PROJECTILE_MASS_U = 40.0
IMPACT = np.hypot(HALF_GAP, HEIGHT)


def atom_positions(length):
    return np.array([[0.0, -HALF_GAP, -HEIGHT],
                     [length, HALF_GAP, -HEIGHT]])


def simulate(atoms, strengths, position, velocity, mass_ratio=1.0, dense=False):
    """Integrate projectile and recoiling atoms through the encounter."""
    atoms = np.asarray(atoms, dtype=float)
    strengths = np.asarray(strengths, dtype=float)
    speed = np.linalg.norm(velocity)

    def motion(time, state):
        coordinates, velocities = state.reshape(2, -1, 3)
        separation = coordinates[0] - coordinates[1:]
        distance = np.sqrt(np.sum(separation**2, axis=1))
        factor = strengths * np.exp(-distance / RHO) / (RHO * distance)
        forces = factor[:, None] * separation
        acceleration = np.vstack([forces.sum(axis=0), -forces / mass_ratio])
        return np.concatenate([velocities.ravel(), acceleration.ravel()])

    coordinates = np.vstack([position, atoms])
    velocities = np.vstack([velocity, np.zeros_like(atoms)])
    initial = np.concatenate([coordinates.ravel(), velocities.ravel()])
    solution = solve_ivp(motion, (0.0, 26.0 / speed), initial,
                         method="DOP853", rtol=1e-11, atol=1e-12,
                         max_step=0.5 / speed, dense_output=dense)
    assert solution.success
    final = solution.y[:, -1].reshape(2, -1, 3)
    return final[0, 0], final[1, 0], solution


def unit(vector):
    return vector / np.linalg.norm(vector)


def exact_and_bca(energy, length=LAG_LENGTH, strengths=(A, A), mass_ratio=1.0):
    atoms = atom_positions(length)
    start = np.array([-FAR, 0.0, 0.0])
    velocity = np.array([np.sqrt(2 * energy), 0.0, 0.0])
    exact_velocity = simulate(atoms, strengths, start, velocity, mass_ratio)[1]
    position, velocity, _ = simulate(atoms[:1], strengths[:1], start,
                                     velocity, mass_ratio)
    # Trace the outgoing asymptote back to a point before the second atom.
    position = position - velocity * (position[0] - length + FAR) / velocity[0]
    bca_velocity = simulate(atoms[1:], strengths[1:], position,
                            velocity, mass_ratio)[1]
    return unit(exact_velocity), unit(bca_velocity)


def deflection(direction):
    return np.arctan2(np.linalg.norm(direction[1:]), direction[0])


def angle_between(first, second):
    return 2 * np.arcsin(np.linalg.norm(first - second) / 2)


def overlap_integral(length, step=0.01):
    """Transverse vector G in eV^2, integrated along the undeflected path."""
    x = np.arange(-8.0, length + 8.0, step)
    path = np.column_stack([x, np.zeros_like(x), np.zeros_like(x)])
    forces, gradients = [], []
    for atom in atom_positions(length):
        separation = path - atom
        distance = np.linalg.norm(separation, axis=1)
        normal = separation / distance[:, None]
        potential = A * np.exp(-distance / RHO)
        outer = normal[:, :, None] * normal[:, None, :]
        forces.append((potential / RHO)[:, None] * normal)
        radial = (potential / RHO**2)[:, None, None] * outer
        tangential = (potential / (RHO * distance))[:, None, None]
        gradients.append(-radial + tangential * (np.eye(3) - outer))
    later = np.maximum(x[None, :] - x[:, None], 0.0)
    first = np.einsum("nk,nkc->c", later @ forces[0], gradients[1])
    second = np.einsum("nk,nkc->c", later.T @ forces[1], gradients[0])
    return (first + second)[1:] * step**2


def pulse_data(energy):
    """Lag, rms duration and normalized overlap of the actual force pulses."""
    atoms = atom_positions(LAG_LENGTH)
    velocity = np.array([np.sqrt(2 * energy), 0.0, 0.0])
    solution = simulate(atoms, (A, A), np.array([-FAR, 0.0, 0.0]),
                        velocity, dense=True)[2]
    times = np.linspace(0.0, solution.t[-1], 6001)
    states = solution.sol(times).T.reshape(len(times), 2, 3, 3)
    separation = states[:, 0, :1] - states[:, 0, 1:]
    distance = np.linalg.norm(separation, axis=2)
    pulses = A / RHO * np.exp(-distance / RHO)
    spacing = times[1] - times[0]
    pulses /= pulses.sum(axis=0) * spacing
    means = np.sum(times[:, None] * pulses, axis=0) * spacing
    variance = np.sum((times - means[0])**2 * pulses[:, 0]) * spacing
    overlap = np.sum(np.min(pulses, axis=1)) * spacing
    to_fs = const.angstrom * np.sqrt(
        PROJECTILE_MASS_U * const.atomic_mass / const.e) / const.femto
    return (means[1] - means[0]) * to_fs, np.sqrt(variance) * to_fs, overlap


def first_order_angle(energy, impact):
    return A / energy * impact / RHO * k0(impact / RHO)


def two_body_angle(energy, impact):
    velocity = np.array([np.sqrt(2 * energy), 0.0, 0.0])
    final = simulate([[0.0, 0.0, -impact]], [A],
                     np.array([-FAR, 0.0, 0.0]), velocity)[1]
    return deflection(final)


print(f"Potential strength A = {A:.0f} eV; decay length = {RHO:.2f} angstrom")
print(f"Both impact parameters = {IMPACT:.2f} angstrom")
print(f"Longitudinal atom separation = {LAG_LENGTH:.2f} angstrom")
print(f"Projected atom spacing = {2 * HALF_GAP:.2f} angstrom")
print(f"Projectile and target masses = {PROJECTILE_MASS_U:.0f} u each")
print(f"One-atom potential at impact distance = "
      f"{A * np.exp(-IMPACT / RHO):.3f} eV")

G = overlap_integral(LAG_LENGTH)
G_size = np.linalg.norm(G)
print(f"Overlap integral G: y = {G[0]:.3f}, z = {G[1]:.3f} eV^2")
print(f"Overlap integral magnitude = {G_size:.3f} eV^2")

energies = (50.0, 200.0, 800.0, 3200.0)
relative_errors = []
direction_errors = {}
for energy in energies:
    exact, bca = exact_and_bca(energy)
    error = angle_between(exact, bca)
    relative = error / deflection(exact)
    relative_errors.append(relative)
    direction_errors[energy] = (exact - bca)[1:]
    print(f"E = {energy:.0f} eV: exact deflection = {deflection(exact):.6f} rad, "
          f"BCA = {deflection(bca):.6f} rad")
    print(f"  direction error = {error:.4e} rad; leading formula = "
          f"{G_size / (4 * energy**2):.4e} rad; relative = {100 * relative:.3f} %")
    if energy == 3200.0:
        additive = 2 * HEIGHT / IMPACT * first_order_angle(energy, IMPACT)
        assert abs(deflection(exact) / additive - 1) < 0.03
        print(f"  sum of first-order impulses = {additive:.6f} rad")

assert all(a > b for a, b in zip(relative_errors, relative_errors[1:]))
assert abs(relative_errors[2] / relative_errors[3] - 4) < 0.4

# Remove the next inverse-energy correction by extrapolating two energies.
exact, bca = exact_and_bca(6400.0)
coefficient_3200 = 4 * 3200.0**2 * direction_errors[3200.0]
coefficient_6400 = 4 * 6400.0**2 * (exact - bca)[1:]
extrapolated = 2 * coefficient_6400 - coefficient_3200
assert np.linalg.norm(extrapolated - G) / G_size < 0.01
print(f"G extrapolated from dynamics: y = {extrapolated[0]:.3f}, "
      f"z = {extrapolated[1]:.3f} eV^2")

# Weakening one atom tests bilinearity; changing recoil mass tests cancellation.
reference = np.linalg.norm(direction_errors[3200.0])
exact, bca = exact_and_bca(3200.0, strengths=(A, 0.1 * A))
weak_ratio = np.linalg.norm((exact - bca)[1:]) / reference
assert abs(weak_ratio - 0.1) < 0.005
exact, bca = exact_and_bca(3200.0, mass_ratio=4.0)
mass_factor = np.linalg.norm((exact - bca)[1:]) / reference
assert abs(mass_factor - 1) < 0.03
print(f"Error factor when atom 2 has 0.1 strength, 3200 eV = {weak_ratio:.5f}")
print(f"Error factor for fourfold target mass, 3200 eV = {mass_factor:.5f}")

# At low energy, removing the overlap should remove the BCA error.
exact, bca = exact_and_bca(50.0, length=4.0)
separated_error = angle_between(exact, bca)
assert separated_error < 0.02 * np.linalg.norm(direction_errors[50.0])
print(f"At 50 eV and 4 angstrom separation: direction error = "
      f"{separated_error:.4e} rad")
print(f"  exact deflection = {deflection(exact):.6f} rad")

for length in (1.0, 2.0, 4.0):
    print(f"G magnitude at separation {length:.1f} angstrom = "
          f"{np.linalg.norm(overlap_integral(length)):.4e} eV^2")
near, distant = 6.0, 9.0
log_drop = np.log(np.linalg.norm(overlap_integral(near))
                  / np.linalg.norm(overlap_integral(distant)))
path_drop = (np.hypot(distant, 2 * IMPACT) - np.hypot(near, 2 * IMPACT)) / RHO
assert abs(log_drop / path_drop - 1) < 0.10  # algebraic factors remain
print(f"Log drop of G from 6 to 9 angstrom = {log_drop:.3f}; "
      f"exponential part = {path_drop:.3f}")

overlaps = []
for energy in (50.0, 3200.0):
    lag, duration, overlap = pulse_data(energy)
    overlaps.append(overlap)
    print(f"E = {energy:.0f} eV: pulse lag = {lag:.3f} fs, rms duration = "
          f"{duration:.3f} fs, overlap = {overlap:.4f}")
assert abs(overlaps[0] - overlaps[1]) < 0.1

radii = []
for energy in (50.0, 200.0, 800.0):
    exact_radius = brentq(lambda b: two_body_angle(energy, b) - THRESHOLD,
                          0.4, 3.0, xtol=1e-4)
    formula_radius = brentq(lambda b: first_order_angle(energy, b) - THRESHOLD,
                            0.4, 3.0)
    assert abs(exact_radius / formula_radius - 1) < 0.10
    radii.append(exact_radius)
    print(f"Radius for {THRESHOLD:.1f} rad at {energy:.0f} eV = "
          f"{exact_radius:.3f} angstrom; first order = {formula_radius:.3f} angstrom")
assert radii[0] > radii[1] > HALF_GAP > radii[2]

crossover = A / THRESHOLD * HALF_GAP / RHO * k0(HALF_GAP / RHO)
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
print(f"First-order energy where collision discs touch = {crossover:.2f} eV "
      f"= {crossover / hartree_ev:.3f} hartree")
print("all assertions hold")
```

Printed output:

```
Potential strength A = 1000 eV; decay length = 0.30 angstrom
Both impact parameters = 1.50 angstrom
Longitudinal atom separation = 0.50 angstrom
Projected atom spacing = 2.40 angstrom
Projectile and target masses = 40 u each
One-atom potential at impact distance = 6.738 eV
Overlap integral G: y = 0.000, z = 693.740 eV^2
Overlap integral magnitude = 693.740 eV^2
E = 50 eV: exact deflection = 0.319591 rad, BCA = 0.304672 rad
  direction error = 1.6904e-02 rad; leading formula = 6.9374e-02 rad; relative = 5.289 %
E = 200 eV: exact deflection = 0.100682 rad, BCA = 0.098029 rad
  direction error = 2.7056e-03 rad; leading formula = 4.3359e-03 rad; relative = 2.687 %
E = 800 eV: exact deflection = 0.026998 rad, BCA = 0.026761 rad
  direction error = 2.3753e-04 rad; leading formula = 2.7099e-04 rad; relative = 0.880 %
E = 3200 eV: exact deflection = 0.006877 rad, BCA = 0.006861 rad
  direction error = 1.6371e-05 rad; leading formula = 1.6937e-05 rad; relative = 0.238 %
  sum of first-order impulses = 0.006921 rad
G extrapolated from dynamics: y = 0.207, z = 693.462 eV^2
Error factor when atom 2 has 0.1 strength, 3200 eV = 0.10079
Error factor for fourfold target mass, 3200 eV = 1.01266
At 50 eV and 4 angstrom separation: direction error = 6.9266e-06 rad
  exact deflection = 0.357103 rad
G magnitude at separation 1.0 angstrom = 3.3640e+02 eV^2
G magnitude at separation 2.0 angstrom = 5.4385e+01 eV^2
G magnitude at separation 4.0 angstrom = 4.4086e-01 eV^2
Log drop of G from 6 to 9 angstrom = 9.182; exponential part = 9.262
E = 50 eV: pulse lag = 3.461 fs, rms duration = 4.823 fs, overlap = 0.6963
E = 3200 eV: pulse lag = 0.403 fs, rms duration = 0.618 fs, overlap = 0.7276
Radius for 0.1 rad at 50 eV = 1.851 angstrom; first order = 1.931 angstrom
Radius for 0.1 rad at 200 eV = 1.407 angstrom; first order = 1.473 angstrom
Radius for 0.1 rad at 800 eV = 0.947 angstrom; first order = 0.995 angstrom
First-order energy where collision discs touch = 446.39 eV = 16.404 hartree
all assertions hold
```
